# Choosing the energy window and mesh for reconstructing a transmission phase: a program that tests the result

```python
"""
Result under test: for a real short-range 1D potential with equal outer levels
and constant mass, the phase of the transmission amplitude t(k) is
  theta(k) = 2 sum_j arctan(kappa_j/k)
             - (k/pi) P int_0^inf ln T(q)/(q^2-k^2) dq,
with T=|t|^2, k the outer wave number, and -hbar^2 kappa_j^2/(2m) the bound
energies. The transmitted wave is t exp(ikx), so free motion has t=1.
U = 2mV/hbar^2 is in nm^-2, lengths in nm, energies in eV.
The fast method uses k=c tan(phi/2) and a cosine series of ln|t|.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import dct
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def march(k, p_squared, widths, mass_ratio):
    """Carry the left Jost solution through layers; flux is psi'/mass_ratio."""
    psi, flux = np.ones_like(k), -1j * k
    record = [psi]
    for p2, d, mu in zip(p_squared, widths, mass_ratio):
        p = np.sqrt(p2 + 0j)
        co, si = np.cos(p * d), np.sin(p * d)
        psi, flux = co * psi + mu * si / p * flux, co * flux - p * si / mu * psi
        record.append(psi)
    return record, flux


def wronskian(k, U, widths, mass_ratio=None):
    k = np.asarray(k, dtype=complex)
    mu = np.ones(len(U)) if mass_ratio is None else mass_ratio
    record, flux = march(k, [m * (k**2 - u) for m, u in zip(mu, U)], widths, mu)
    return np.exp(1j * k * np.sum(widths)) * (1j * k * record[-1] - flux)


def amplitude(k, U, widths, mass_ratio=None):
    return 2j * np.asarray(k) / wronskian(k, U, widths, mass_ratio)


def bound_kappas(U, widths):
    if min(U) >= 0:
        return np.array([])
    f = lambda x: float(wronskian(1j * x, U, widths).real)
    grid = np.linspace(1e-3, np.sqrt(-min(U)) * (1 - 1e-6), 1201)
    val = [f(x) for x in grid]
    return np.array([brentq(f, grid[i], grid[i + 1], xtol=1e-14)
                     for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0])


def followed_phase(k, U, widths):
    """Direct phase, followed continuously from very large k down to k."""
    k = np.atleast_1d(k)
    path = np.geomspace(np.full(len(k), 1e4), k, 4000)
    return np.unwrap(np.angle(amplitude(path, U, widths)), axis=0)[-1]


def bound_phase(k, kappas):
    k = np.atleast_1d(k)
    return sum((2 * np.arctan(x / k) for x in kappas), np.zeros(len(k)))


def series_phase(k, T_of_k, kappas, nodes, c=1.0):
    """Phase from modulus data and bound levels; for the generic case T ~ k^2 at k=0."""
    phi = (np.arange(nodes) + 0.5) * np.pi / nodes
    q = c * np.tan(phi / 2)
    a = dct(0.5 * np.log(T_of_k(q) * (q**2 + c**2) / q**2), type=2) / nodes
    a[0] /= 2
    angle = 2 * np.arctan(np.atleast_1d(k) / c)
    sine_sum = np.sin(np.outer(angle, np.arange(nodes))) @ a
    return bound_phase(k, kappas) - np.arctan(c / np.atleast_1d(k)) + sine_sum, a[0]


gl_x, gl_w = np.polynomial.legendre.leggauss(600)
gl_x, gl_w = (gl_x + 1) / 2, gl_w / 2


def folded_integral(k, T_of_k):
    """Dispersion part of the phase in the form without a principal value."""
    u, w = gl_x**2, 2 * gl_x * gl_w
    return np.array([np.sum(w * np.log(T_of_k(x * u) / T_of_k(x / u))
                            / (1 - u**2)) / np.pi for x in np.atleast_1d(k)])


# Example: stepped quantum well, rough GaAs/AlGaAs parameters
mass = 0.067
h2_2me = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
h2_2m = h2_2me / mass
V = np.array([-0.23, -0.12])
widths = np.array([5.0, 4.0])
U = V / h2_2m
length = widths.sum()
k_of_E = lambda E: np.sqrt(np.asarray(E) / h2_2m)
T_well = lambda k: np.abs(amplitude(k, U, widths))**2
kappas = bound_kappas(U, widths)
levels = -h2_2m * kappas**2
E_ref = 0.100
k_ref = float(k_of_E(E_ref))

# Direct solver against the Lippmann-Schwinger integral equation
h = 0.01
x = (np.arange(round(length / h)) + 0.5) * h
Ux = np.where(x < widths[0], U[0], U[1])
green = np.exp(1j * k_ref * np.abs(x[:, None] - x[None, :])) / (2j * k_ref)
psi = np.linalg.solve(np.eye(len(x)) - h * green * Ux, np.exp(1j * k_ref * x))
t_ls = 1 + h * np.sum(np.exp(-1j * k_ref * x) * Ux * psi) / (2j * k_ref)
err_ls = abs(t_ls - amplitude(k_ref, U, widths))
assert err_ls < 1e-4  # midpoint rule, second order in h

# Bound levels against diagonalization in a large box
h = 0.02
x = -30 + (np.arange(round((60 + length) / h)) + 0.5) * h
Ux = np.where((x > 0) & (x < widths[0]), U[0],
              np.where((x > widths[0]) & (x < length), U[1], 0.0))
eig = eigh_tridiagonal(2 / h**2 + Ux, np.full(len(x) - 1, -1 / h**2),
                       eigvals_only=True, select='v', select_range=(-10, 0))
assert len(eig) == len(kappas)
err_levels = np.max(np.abs(np.sort(eig) * h2_2m - np.sort(levels)))
assert err_levels < 5e-5  # finite-difference error

# Simple zeros: dW/dk = 2k int f_left f_right dx at each bound state
fine_d = np.full(900, 0.01)
fine_U = np.where(np.arange(900) < 500, U[0], U[1])
for kap in kappas:
    kb = np.array(1j * kap)
    rec, _ = march(kb, [kb**2 - u for u in fine_U], fine_d, np.ones(900))
    f = np.real(np.array(rec))
    ratio = f[-1] * np.exp(kap * length)
    overlap = (simpson(f**2, dx=0.01) + (1 + f[-1]**2) / (2 * kap)) / ratio
    step = 1e-4
    dW = (wronskian(kb + step, U, widths) - wronskian(kb - step, U, widths)) / (2 * step)
    assert abs(dW / (2 * kb * overlap) - 1) < 1e-5

# Reconstruction over a wide energy range and its convergence
E_test = np.geomspace(0.001, 2.0, 200)
k_test = k_of_E(E_test)
direct = followed_phase(k_test, U, widths)
node_counts = [16, 64, 256, 1024, 4096]
errors = []
for n in node_counts:
    rebuilt, a0 = series_phase(k_test, T_well, kappas, n)
    errors.append(np.max(np.abs(rebuilt - direct)))
assert errors[-1] < 1e-5
continued = (2 * amplitude(1j, U, widths) * np.prod((1 - kappas) / (1 + kappas))).real
assert abs(np.exp(a0) - continued) < 1e-6
scaled, _ = series_phase(k_test, lambda q: 0.9 * T_well(q), kappas, 4096)
assert np.max(np.abs(scaled - rebuilt)) < 1e-8

# The folded integral at the energies of the example
E_show = np.array([0.010, 0.050, 0.100, 0.200])
k_show = k_of_E(E_show)
part_bound = bound_phase(k_show, kappas)
part_disp = folded_integral(k_show, T_well)
direct_show = followed_phase(k_show, U, widths)
err_folded = np.max(np.abs(part_bound + part_disp - direct_show))
assert err_folded < 1e-5

# A double barrier without bound states
U_bar, d_bar = np.array([0.23, 0.0, 0.23]) / h2_2m, np.array([3.0, 5.0, 3.0])
T_bar = lambda k: np.abs(amplitude(k, U_bar, d_bar))**2
bar_phase, _ = series_phase(k_test, T_bar, [], 4096)
err_bar = np.max(np.abs(bar_phase - followed_phase(k_test, U_bar, d_bar)))
assert err_bar < 1e-5

# A well with a half-bound state, and the threshold phases
U_half, d_half = np.array([-(np.pi / 4)**2]), np.array([4.0])
kap_half = bound_kappas(U_half, d_half)
T_half = lambda k: np.abs(amplitude(k, U_half, d_half))**2
k_half = np.array([0.1, 0.3, 1.0])
err_half = np.max(np.abs(bound_phase(k_half, kap_half) + folded_integral(k_half, T_half)
                         - followed_phase(k_half, U_half, d_half)))
assert len(kap_half) == 1 and err_half < 1e-5
thr = [followed_phase(1e-4, u, d)[0] / np.pi
       for u, d in ((U, widths), (U_bar, d_bar), (U_half, d_half))]
for got, expected in zip(thr, (len(kappas) - 0.5, -0.5, len(kap_half))):
    assert abs(got - expected) < 0.01  # k is small but not zero

# Reflectionless well U=-6 sech^2(x), dimensionless, bound at kappa=1 and 2
edges = np.linspace(-10, 10, 2001)
mid = (edges[1:] + edges[:-1]) / 2
k_s = np.array([0.2, 0.5, 1.0, 2.0, 4.0])
t_s = amplitude(k_s, -6 / np.cosh(mid)**2, np.diff(edges))
pure = (k_s + 1j) * (k_s + 2j) / ((k_s - 1j) * (k_s - 2j))
err_sech = np.max(np.abs(t_s - pure))
assert err_sech < 1e-3 and np.max(np.abs(np.abs(t_s)**2 - 1)) < 1e-3  # slicing error

# Data known only up to a highest energy, T=1 assumed beyond
E_cuts, cut_errors = [0.5, 1.0], []
full_ref = series_phase(k_ref, T_well, kappas, 4096)[0][0]
for E_cut in E_cuts:
    Q = float(k_of_E(E_cut))
    T_cut = lambda q: np.where(q < Q, T_well(q), 1.0)
    shift = series_phase(k_ref, T_cut, kappas, 4096)[0][0] - full_ref
    tail = k_ref / np.pi * np.sum(gl_w * np.log(T_well(Q / gl_x)) * Q
                                  / (Q**2 - (k_ref * gl_x)**2))
    assert abs(shift - tail) < 2e-4 and tail <= 0  # jump lies between nodes
    cut_errors.append(tail)

# Sensitivity to the shallow level, and delay relative to free motion
shallow = np.argmin(kappas)
moved = kappas.copy()
moved[shallow] = np.sqrt((-levels[shallow] + 0.001) / h2_2m)
level_shift = (bound_phase(k_ref, moved) - bound_phase(k_ref, kappas))[0]
dE = 1e-4
pair = series_phase(k_of_E([E_ref - dE, E_ref + dE]), T_well, kappas, 4096)[0]
slope = (pair[1] - pair[0]) / (2 * dE)
delay = sc.hbar / sc.e * 1e15 * slope

# Size of neglected effects at the reference energy
t_ref = amplitude(k_ref, U, widths)
edge_mass = np.array([0.092, 0.067, 0.079])
gap = np.array([1.9, 1.5, 1.7])
V_all = np.array([0.0, V[0], V[1]])


def phase_change_with_masses(nonparabolic):
    m = edge_mass * (1 + nonparabolic * (E_ref - V_all) / gap)
    p2 = m * (E_ref - V_all) / h2_2me
    k = np.array(np.sqrt(p2[0]) + 0j)
    rec, flux = march(k, p2[1:], widths, m[1:] / m[0])
    t = 2j * k / (np.exp(1j * k * length) * (1j * k * rec[-1] - flux))
    return float(np.angle(t / t_ref))


change_mass, change_both = phase_change_with_masses(0), phase_change_with_masses(1)
k_high = np.linspace(50, 60, 4001)
R_high = np.max(1 - np.abs(amplitude(k_high, V * edge_mass[0] / h2_2me, widths,
                                     edge_mass[1:] / edge_mass[0]))**2)
R_high_const = np.max(1 - T_well(k_high))
assert R_high > 1e-3 and R_high_const < 1e-6
sheet, eps_r = 1e11, 12.9
bend = sc.e * sheet * 1e4 * length * 1e-9 / (2 * eps_r * sc.epsilon_0)
change_charge = float(np.angle(amplitude(k_ref, (V + bend) / h2_2m, widths) / t_ref))
monolayer = 0.28
change_width = float(np.angle(amplitude(k_ref, U, widths + [monolayer, 0]) / t_ref))
kT = sc.k * 77 / sc.e
speed = np.sqrt(2 * (E_ref - V) * sc.e / (mass * sc.m_e))
transit = np.sum(widths * 1e-9 / speed) * 1e15
phonon_time = 150.0
phonon_prob = 1 - np.exp(-transit / phonon_time)

print(f"mass {mass} m_e; hbar^2/2m = {h2_2m:.5f} eV nm^2")
print(f"layers: {widths[0]} nm at {V[0]} eV, {widths[1]} nm at {V[1]} eV")
for e, kap in sorted(zip(levels, kappas)):
    print(f"bound level {e*1e3:.3f} meV, kappa {kap:.5f} nm^-1")
print(f"level check by diagonalization: max diff {err_levels*1e3:.1e} meV")
print(f"Lippmann-Schwinger check: |diff t| {err_ls:.1e}")
print("E(meV) k(1/nm) T | phase rad: bound, dispersion, sum, direct")
for row in zip(E_show * 1e3, k_show, T_well(k_show), part_bound, part_disp,
               part_bound + part_disp, direct_show):
    print("{:.0f} {:.5f} {:.5f} | {:.5f} {:.5f} {:.5f} {:.5f}".format(*row))
print(f"sum at 100 meV: {np.degrees(part_bound[2]+part_disp[2]):.2f} degrees")
print(f"folded integral: max phase error {err_folded:.1e} rad")
print("series, c = 1 nm^-1, 1 meV to 2 eV: nodes, max error (rad)")
for n, err in zip(node_counts, errors):
    print(f"  {n:5d} {err:.1e}")
print(f"exp(a0) {np.exp(a0):.7f}; continued t_reg(ic) {continued:.7f}")
print(f"double barrier, no bound state: max error {err_bar:.1e} rad")
print(f"half-bound well: max error {err_half:.1e} rad")
print("phase/pi at k=1e-4 nm^-1: well, double barrier, half-bound")
print("  {:.4f} {:.4f} {:.4f}".format(*thr))
print(f"reflectionless sech^2 well: max |diff t| {err_sech:.1e}")
for E_cut, err in zip(E_cuts, cut_errors):
    print(f"data end at {E_cut} eV: phase error at 100 meV {err:.5f} rad")
print(f"shallow level 1 meV deeper: phase change {level_shift:.5f} rad")
print(f"delay relative to free motion at 100 meV: {delay:.3f} fs")
print("neglected effects at 100 meV (rough inputs):")
print(f"  masses out/well/step {edge_mass} m_e")
print(f"  gaps out/well/step {gap} eV")
print(f"  layer masses: phase change {change_mass:.3f} rad")
print(f"  layer masses + nonparabolicity: {change_both:.3f} rad")
print(f"  max R at k=50-60 nm^-1, layer masses: {R_high:.4f}")
print(f"  same, constant mass: {R_high_const:.1e}")
print(f"  charge {sheet:.0e} cm^-2, eps_r {eps_r}: shift {bend*1e3:.2f} meV")
print(f"  phase change from that shift in the well alone: {change_charge:.4f} rad")
print(f"  GaAs layer wider by {monolayer} nm: {change_width:.4f} rad")
print(f"  77 K: kT {kT*1e3:.2f} meV, phase change over kT {abs(slope)*kT:.4f} rad")
print(f"  transit {transit:.2f} fs, room-temperature phonon emission time {phonon_time:.0f} fs")
print(f"  phonon emission probability {phonon_prob:.3f}")
print("PASS")
```

Output:

```
mass 0.067 m_e; hbar^2/2m = 0.56865 eV nm^2
layers: 5.0 nm at -0.23 eV, 4.0 nm at -0.12 eV
bound level -163.200 meV, kappa 0.53572 nm^-1
bound level -39.659 meV, kappa 0.26409 nm^-1
level check by diagonalization: max diff 8.2e-04 meV
Lippmann-Schwinger check: |diff t| 7.3e-06
E(meV) k(1/nm) T | phase rad: bound, dispersion, sum, direct
10 0.13261 0.31474 | 4.86715 -1.09982 3.76733 3.76733
50 0.29652 0.91576 | 3.58573 -0.60603 2.97970 2.97970
100 0.41935 0.98060 | 2.93731 -0.36256 2.57475 2.57475
200 0.59305 0.89008 | 2.30719 -0.26659 2.04060 2.04060
sum at 100 meV: 147.52 degrees
folded integral: max phase error 3.4e-10 rad
series, c = 1 nm^-1, 1 meV to 2 eV: nodes, max error (rad)
     16 3.6e-03
     64 2.1e-05
    256 1.1e-07
   1024 2.1e-09
   4096 3.9e-11
exp(a0) 1.7019503; continued t_reg(ic) 1.7019503
double barrier, no bound state: max error 1.4e-11 rad
half-bound well: max error 3.9e-11 rad
phase/pi at k=1e-4 nm^-1: well, double barrier, half-bound
  1.4998 -0.5002 0.9999
reflectionless sech^2 well: max |diff t| 2.9e-05
data end at 0.5 eV: phase error at 100 meV -0.00033 rad
data end at 1.0 eV: phase error at 100 meV -0.00013 rad
shallow level 1 meV deeper: phase change 0.01126 rad
delay relative to free motion at 100 meV: -4.368 fs
neglected effects at 100 meV (rough inputs):
  masses out/well/step [0.092 0.067 0.079] m_e
  gaps out/well/step [1.9 1.5 1.7] eV
  layer masses: phase change -0.368 rad
  layer masses + nonparabolicity: 0.078 rad
  max R at k=50-60 nm^-1, layer masses: 0.0247
  same, constant mass: 5.7e-09
  charge 1e+11 cm^-2, eps_r 12.9: shift 6.31 meV
  phase change from that shift in the well alone: -0.0811 rad
  GaAs layer wider by 0.28 nm: 0.1193 rad
  77 K: kT 6.64 meV, phase change over kT 0.0440 rad
  transit 7.52 fs, room-temperature phonon emission time 150 fs
  phonon emission probability 0.049
PASS
```
